# Magnetic moments of Ln3+ ions and why Sm3+ and Eu3+ differ

If the magnetic moment of a trivalent lanthanide ion is calculated from its lowest level alone, Eu³⁺ comes out with no moment, because that level has total angular momentum zero, and Sm³⁺ gets only 0.85 Bohr magnetons. The model that gives these values for the lowest level gives about 3.7 and 1.7 Bohr magnetons at 300 K when its excited levels are kept and the spin-orbit parameter of a 4f electron is set to 1200 cm⁻¹. For the other lanthanide ions the same omission changes little. To see why, we need both the moment of one level and the way a magnetic field connects that level to its neighbours.

Take a free ion with configuration 4f\(^n\), and assume that electron repulsion has selected one term with total orbital and spin quantum numbers \(L\) and \(S\), as given by Hund's rules. Angular momenta are measured in units of \(\hbar\), and the spin g-factor is set to 2. In a weak field \(B\) along \(z\) the Hamiltonian is

\[
H=\lambda\,\mathbf L\cdot\mathbf S+\mu_B B\,(L_z+2S_z).
\]

Crystal fields, exchange between ions, mixing with other terms and the diamagnetic term, quadratic in \(B\), are left out. To find \(L\) and \(S\), fill the orbitals \(m=3,2,\dots,-3\) with spin up, then in the same order with spin down. The sums of \(m\) and of the spin projections are \(L\) and \(S\). Five electrons give \(L=3+2+1+0-1=5\) and \(S=5/2\) for Sm³⁺; a sixth, with \(m=-2\), gives \(L=S=3\) for Eu³⁺.

One property of vector operators carries much of the derivation. Let \(\mathbf J=\mathbf L+\mathbf S\), and let \(\mathbf V\) be any vector operator, such as \(\mathbf S\). With \(V_\pm=V_x\pm iV_y\), its behaviour under rotation means that

\[
[J_+,V_+]=0,\qquad [J_-,V_+]=-2V_z,\qquad [J_-,V_z]=V_- .
\]

Restrict \(\mathbf V\) to the \(2J+1\) states \(|JM\rangle\) of one level. These relations survive, because \(\mathbf J\) does not lead out of the level. A vector operator also obeys \([J_z,V_+]=V_+\), so \(V_+\) raises \(M\) by exactly one. Write \(V_+|M\rangle=v_M|M+1\rangle\) and \(J_+|M\rangle=j_M|M+1\rangle\). The first relation gives \(j_{M+1}v_M=v_{M+1}j_M\), so the ratio \(v_M/j_M\) is one constant \(c\). Hence \(V_+=cJ_+\), and the other two relations give \(V_z=cJ_z\) and \(V_-=cJ_-\). Inside one level, every vector operator is proportional to \(\mathbf J\). For \(J=0\) it vanishes.

The same argument justifies the form \(\lambda\,\mathbf L\cdot\mathbf S\). The microscopic spin-orbit operator is \(\zeta\sum_i\mathbf l_i\cdot\mathbf s_i\), with \(\zeta>0\) for a 4f electron. The operators \(\sum_i l_{ia}s_{ib}\) form a vector under orbital rotations through the index \(a\), and under spin rotations through \(b\). Within the term they are therefore proportional to \(L_aS_b\). The constant follows from the diagonal element in the Hund determinant, where \(M_L=L\) and \(M_S=S\). Only the \(z\) parts contribute, since the others move an electron to a different spin orbital. For \(n<7\) all spins are up, so \(\zeta L/2=\lambda LS\). For \(n>7\) the seven spin-up values of \(m\) add to zero and the spin-down electrons give \(-\zeta L/2=\lambda LS\). Thus

\[
\lambda=+\frac{\zeta}{2S}\quad(n<7),\qquad
\lambda=-\frac{\zeta}{2S}\quad(n>7).
\]

For \(n=7\), \(L=0\) and there is no splitting.

Squaring \(\mathbf J=\mathbf L+\mathbf S\) gives \(2\,\mathbf L\cdot\mathbf S=\mathbf J^2-\mathbf L^2-\mathbf S^2\), so the levels \(J=|L-S|,\dots,L+S\) have energies

\[
E_J=\frac{\lambda}{2}\,[J(J+1)-L(L+1)-S(S+1)],\qquad
E_J-E_{J-1}=\lambda J .
\]

The smallest \(J\) lies lowest when \(\lambda>0\), the largest when \(\lambda<0\). If the lowest level has quantum number \(J_0\), the first excited level is at \(\lambda(J_0+1)\) above it for \(n<7\), and at \(|\lambda|J_0\) for \(n>7\).

Inside one level with \(J>0\), the magnetic operator must satisfy \(\mathbf L+2\mathbf S=g\mathbf J\). To find \(g\), take the scalar product with \(\mathbf J\) and use \(\mathbf L+2\mathbf S=\mathbf J+\mathbf S\):

\[
gJ(J+1)=J(J+1)+\mathbf J\cdot\mathbf S .
\]

Squaring \(\mathbf L=\mathbf J-\mathbf S\) gives \(2\,\mathbf J\cdot\mathbf S=\mathbf J^2+\mathbf S^2-\mathbf L^2\). Division by \(J(J+1)\) then yields the Landé factor,

\[
g=1+\frac{J(J+1)+S(S+1)-L(L+1)}{2J(J+1)} .
\]

For \(J=0\) this expression is undefined, but the first-order magnetic energy is simply zero.

Suppose first that only one level matters. Its states have energies \(g\mu_BBM\) and moments \(-g\mu_BM\) along the field. When \(g\mu_BBJ\ll kT\), the Boltzmann factors are \(1-g\mu_BBM/kT\), and the mean moment is

\[
\bar m=\frac{g^2\mu_B^2B}{kT}\,\frac{1}{2J+1}\sum_M M^2
=\frac{g^2J(J+1)\mu_B^2B}{3kT}.
\]

The sum is \(J(J+1)(2J+1)/3\), because \(J_x^2\), \(J_y^2\) and \(J_z^2\) have equal traces over the level. Define the dimensionless effective moment \(\mu_{\rm eff}\), in Bohr magnetons, by writing the susceptibility per ion as

\[
\chi=\frac{\mu_0\bar m}{B}=\frac{\mu_0\mu_B^2\,\mu_{\rm eff}^2}{3kT}.
\]

A single level then has \(\mu_{\rm eff}=g\sqrt{J(J+1)}\), independent of temperature.

For Sm³⁺, \(J=S=5/2\) and \(L=5\), so \(J(J+1)=S(S+1)=35/4\) and

\[
g=1+\frac{17.5-30}{17.5}=\frac27,\qquad
\mu_{\rm eff}^2=\frac{4}{49}\cdot\frac{35}{4}=\frac57,\qquad
\mu_{\rm eff}=0.85 .
\]

The spin and orbital contributions along \(\mathbf J\) largely cancel. The operator \(\mathbf L+2\mathbf S\) also has matrix elements between different levels, however, and these need not be small when \(g\) is small.

To include them, keep the energies to second order in the field. Since \(L_z+2S_z=J_z+S_z\) and \(J_z\) cannot change \(J\), the coupling between levels comes from \(S_z\). It conserves \(M\), so states of the same level do not mix with one another, and ordinary perturbation theory applies:

\[
E_{JM}(B)=E_J+g\mu_BBM+c_{JM}(\mu_BB)^2,\qquad
c_{JM}=\sum_{J'\ne J}\frac{|\langle J'M|S_z|JM\rangle|^2}{E_J-E_{J'}} .
\]

The moment of this state is \(-\partial E_{JM}/\partial B=-g\mu_BM-2c_{JM}\mu_B^2B\). Weight it with \(e^{-E_J/kT}(1-g\mu_BBM/kT)\) and keep terms linear in \(B\). Terms linear in \(M\) cancel in the sum over \(M\), also in the partition function. What remains is

\[
\mu_{\rm eff}^2=\sum_J p_J\,[\,g_J^2J(J+1)+3kT\alpha_J\,],\qquad
p_J=\frac{(2J+1)e^{-E_J/kT}}{\sum_{J'}(2J'+1)e^{-E_{J'}/kT}},
\]

\[
\alpha_J=-\frac{2}{2J+1}\sum_M c_{JM}
=\frac{2}{2J+1}\sum_M\sum_{J'\ne J}
\frac{|\langle J'M|S_z|JM\rangle|^2}{E_{J'}-E_J}.
\]

For \(J=0\) the first term in the bracket is zero. The second is the Van Vleck term: the field distorts the state and so induces a moment proportional to \(B\).

The matrix elements can be summed without finding each one. The states obtained by applying \(S_x,S_y,S_z\) to all \(|JM\rangle\) span a space that rotations map into itself, and none of them has a projection above \(J+1\). That space therefore contains no level with \(J'>J+1\). Because \(S_z\) is Hermitian, exchanging the two levels also excludes \(J'<J-1\). Define

\[
T(J)=\sum_M|\langle J-1,M|S_z|J,M\rangle|^2 .
\]

Now evaluate \(\sum_M\langle JM|S_z^2|JM\rangle\) in two ways. The traces of \(S_x^2,S_y^2,S_z^2\) over a complete level are equal, so the sum is \((2J+1)S(S+1)/3\). Inserting a complete set of states between the two factors \(S_z\) gives \(T(J)\) from below, \(T(J+1)\) from above, and a contribution from the level itself. There \(\mathbf S=(g-1)\mathbf J\), so that contribution is \((g-1)^2J(J+1)(2J+1)/3\). Hence

\[
T(J)+T(J+1)=\frac{2J+1}{3}\,[S(S+1)-(g-1)^2J(J+1)].
\]

At the smallest \(J\) there is nothing below, so \(T=0\), and this relation fixes all the other sums in turn. Its solution is

\[
T(J)=\frac{F(J)}{12},\qquad
F(J)=\frac{(b-J^2)(J^2-a)}{J},
\]

with \(a=(L-S)^2\) and \(b=(L+S+1)^2\). To verify it, put \(X=J(J+1)\) and \(D=L(L+1)-S(S+1)\). Then \(D=(L-S)(L+S+1)\), so \(D^2=ab\), while \(a+b-1=2L(L+1)+2S(S+1)\). Since \(g-1=(X-D)/(2X)\), the square bracket above becomes

\[
S(S+1)-\frac{(X-D)^2}{4X}
=\frac{X(a+b-1)-X^2-ab}{4X},
\]

where \(4S(S+1)+2D=a+b-1\) was used. On the other side, \(F(J)=(a+b)J-J^3-ab/J\), and \(J^3+(J+1)^3=(2J+1)(X+1)\), so

\[
F(J)+F(J+1)=(2J+1)\left[a+b-1-X-\frac{ab}{X}\right].
\]

Dividing by 12 reproduces the required right-hand side. The starting value is also right, since \(F=0\) at \(J=|L-S|>0\). If \(L=S\), the series starts at \(J=0\), where the recursion gives \(T(1)=S(S+1)/3\). This equals \(F(1)/12=[(2S+1)^2-1]/12\).

Each level has at most two neighbours, and therefore

\[
\alpha_J=\frac{1}{6(2J+1)}
\left[\frac{F(J+1)}{E_{J+1}-E_J}-\frac{F(J)}{E_J-E_{J-1}}\right],
\]

with the term for a missing neighbour omitted. A neighbour at higher energy contributes positively, one at lower energy negatively. The lowest level thus has a positive or zero Van Vleck term.

For a comparison across the series, give every ion the same round model value \(\zeta=1200\) cm⁻¹. The real parameter grows along the series; a common value isolates the effect of \(L\), \(S\) and \(J\). At 300 K, \(kT=208.5\) cm⁻¹. In the table, \(\Delta\) is the first excitation energy, \(\mu_0^{\rm L}\) is the Landé moment of the lowest level, and \(\mu_{\rm eff}\) includes all levels and their mixing. Both moments are in Bohr magnetons.

| Ion | \(L\) | \(S\) | \(J\) | \(g\) | \(\Delta/\zeta\) | \(\mu_0^{\rm L}\) | \(\mu_{\rm eff}\) |
|---|---|---|---|---|---|---|---|
| Ce³⁺ | 3 | 1/2 | 5/2 | 0.857 | 3.50 | 2.54 | 2.55 |
| Pr³⁺ | 5 | 1 | 4 | 0.800 | 2.50 | 3.58 | 3.60 |
| Nd³⁺ | 6 | 3/2 | 9/2 | 0.727 | 1.83 | 3.62 | 3.67 |
| Pm³⁺ | 6 | 2 | 4 | 0.600 | 1.25 | 2.68 | 2.83 |
| Sm³⁺ | 5 | 5/2 | 5/2 | 0.286 | 0.70 | 0.85 | 1.74 |
| Eu³⁺ | 3 | 3 | 0 | – | 0.17 | 0 | 3.71 |
| Gd³⁺ | 0 | 7/2 | 7/2 | 2.000 | – | 7.94 | 7.94 |
| Tb³⁺ | 3 | 3 | 6 | 1.500 | 1.00 | 9.72 | 9.74 |
| Dy³⁺ | 5 | 5/2 | 15/2 | 1.333 | 1.50 | 10.65 | 10.66 |
| Ho³⁺ | 6 | 2 | 8 | 1.250 | 2.00 | 10.61 | 10.62 |
| Er³⁺ | 6 | 3/2 | 15/2 | 1.200 | 2.50 | 9.58 | 9.59 |
| Tm³⁺ | 5 | 1 | 6 | 1.167 | 3.00 | 7.56 | 7.57 |
| Yb³⁺ | 3 | 1/2 | 7/2 | 1.143 | 3.50 | 4.54 | 4.54 |

Sm³⁺ and Eu³⁺ have the two smallest gaps, but the gap is not the whole criterion. Tb³⁺ has a smaller gap than Pm³⁺, yet a smaller correction. The added terms \(\mu_{\rm eff}^2-g^2J(J+1)\) are about 0.45 for Tb³⁺ and 0.79 for Pm³⁺, since they depend on \(F\), on \(2J+1\) and on the thermal populations as well as on the gap, and they stand beside Landé terms of 94.5 and 7.2. What matters is the size of the added terms compared with \(g^2J(J+1)\).

For Sm³⁺, \(\lambda=\zeta/5=240\) cm⁻¹ and the level \(J=7/2\) lies at \(3.5\lambda=840\) cm⁻¹. With \(a=6.25\) and \(b=72.25\),

\[
F(7/2)=\frac{60\times6}{3.5}=102.9,\qquad
3kT\alpha_{5/2}=\frac{3\times208.5\times102.9}{6\times6\times840}=2.13 .
\]

This is three times the Landé contribution 0.71. Together they give \(\mu_{\rm eff}=\sqrt{2.84}=1.69\). The level \(J=7/2\) holds 2.3% of the ions, and including all levels raises the result to 1.74. For Sm³⁺ at this temperature, mixing by the field is the main correction and thermal population a minor one. Because the mixing term of the lowest level is proportional to \(T\), it equals the Landé term near \(300\times0.714/2.13\approx100\) K.

For Eu³⁺, \(\lambda=\zeta/6=200\) cm⁻¹, \(a=0\) and \(b=49\), so \(F(J)=J(49-J^2)\). The lowest level has

\[
\alpha_0=\frac{F(1)}{6\lambda}=\frac{48}{6\lambda}=\frac{8}{\lambda}.
\]

For \(J\ge1\), the interval rule gives

\[
\alpha_J=\frac{[49-(J+1)^2]-[49-J^2]}{6\lambda(2J+1)}=-\frac{1}{6\lambda}.
\]

This includes \(J=6\), since \(F(7)=0\). Also \(g=3/2\) for every \(J\ge1\), because \(L=S\). At 300 K, \(3kT\alpha_0=24kT/\lambda=25.0\), so the lowest level with its mixing by the field would give \(\mu_{\rm eff}=5.0\) if all ions occupied it. That is too large, because 59% of the ions have left this level. The populations of \(J=0,1,2,3\) are 0.408, 0.469, 0.115 and 0.009. Averaged over all levels, the first-order terms contribute 3.91 and the mixing terms 9.89, so

\[
\mu_{\rm eff}=\sqrt{3.91+9.89}=3.71 .
\]

Eu³⁺ thus needs both the Van Vleck terms and the thermal populations.

When \(kT\ll\lambda\), only the lowest level of Eu³⁺ is occupied and \(\chi=8\mu_0\mu_B^2/\lambda\) is independent of temperature. Multiplied by Avogadro's number and converted to cgs units, this is 0.0104 cm³/mol for \(\lambda=200\) cm⁻¹. The effective moment then falls as \(\sqrt T\), although the susceptibility stays finite. Between 100 and 400 K, \(\mu_{\rm eff}\) rises from 2.8 to 4.0 for Eu³⁺ and from 1.2 to 2.0 for Sm³⁺. Neither ion can be described by one constant moment over this range.

In the opposite limit, \(kT\) far above the whole splitting of the term, spin-orbit coupling no longer affects the average. \(\mathbf L\) and \(\mathbf S\) then respond independently, and \(\mu_{\rm eff}^2=L(L+1)+4S(S+1)\). For Eu³⁺ this gives \(\sqrt{60}=7.7\), well above the value at 300 K, where the highest level of the term still lies at about \(20kT\).

The numbers depend on the coupling strength. Changing \(\zeta\) from 1000 to 1500 cm⁻¹ lowers the 300 K moment from 1.9 to 1.6 for Sm³⁺, and from 3.9 to 3.5 for Eu³⁺. In a real ion, mixing with other terms alters both the intervals and the matrix elements. In a solid, a crystal field can split, shift and mix the levels. When it splits an occupied level by an amount that is not small compared with \(kT\), the susceptibility along a single direction can depart strongly from the free-ion value, while the average over directions may change much less. In Eu³⁺ at low temperature the occupied level \(J=0\) cannot split, and what matters is the strength of the crystal field compared with \(\lambda\).
